# Ablation threshold from two laser craters with areas in ratio two

## Problem

A pulsed laser source evaporates material from a flat target in vacuum. The beam arrives at normal incidence, and its fluence, the pulse energy per unit area, has the Gaussian profile

$$F(r)=F_0\,e^{-2r^2/w^2},$$

where $F_0$ is the peak fluence and $w$ is the radius at which the fluence has fallen to $e^{-2}$ of its peak. Material is removed wherever the local fluence exceeds a threshold $F_{\rm th}$, and nowhere else.

Two single shots are fired on two fresh sites, with the same $w$ and the same $F_{\rm th}$. Their peak fluences are $F_1$ and $2F_1$. The first shot leaves a crater, and the second leaves a crater of exactly twice the area. Area here means the plan area of the opening, as seen from above, not the area of the crater wall.

1. Find $F_{\rm th}$ in terms of $F_1$, and decide whether the answer is unique.
2. Evaluate it for femtosecond pulses on InP, with $w=20$ µm and pulse energies of 2.0 and 4.0 µJ.
3. Find how far the answer moves when the assumptions hold only approximately.

## First estimate by scaling

The ratio of the two areas is a pure number. The radius $w$ sets the scale of both areas and cancels from their ratio, so the condition involves the fluences alone. These enter through $F_{\rm th}/F_1$, and therefore

$$F_{\rm th}=c\,F_1 ,$$

with $c$ a pure number. Since the first shot leaves a crater, its peak exceeds the threshold, and $0<c<1$.

To estimate $c$, replace the top of the Gaussian by a parabola. With $e^{-u}\approx 1-u$ and $u=2r^2/w^2$,

$$F(r)\approx F_0\left(1-\frac{2r^2}{w^2}\right).$$

The rim of the crater lies where $F(r)=F_{\rm th}$. Solving for $r^2$ and multiplying by $\pi$ gives

$$A_{\rm par}(F_0)=\frac{\pi w^2}{2}\left(1-\frac{F_{\rm th}}{F_0}\right).$$

Now impose $A_{\rm par}(2F_1)=2A_{\rm par}(F_1)$. The common factor $\pi w^2/2$ cancels, and $F_{\rm th}/F_1=c$, so

$$1-\frac{c}{2}=2(1-c)\quad\Rightarrow\quad \frac{3c}{2}=1\quad\Rightarrow\quad c=\frac23 .$$

The estimate puts the threshold at about two thirds of the lower peak fluence. It is safe only if both rims lie close to the beam axis, where $u\ll1$. Here the estimated rims are at $u=1-c=1/3$ and $u=1-c/2=2/3$, which are not small, so the coefficient cannot be trusted in detail.

## Exact solution

**Area of a crater.** Keep the full Gaussian. At the rim,

$$F_0\,e^{-2r^2/w^2}=F_{\rm th}.$$

Divide by $F_0$, take the logarithm, and change the sign of both sides:

$$\frac{2r^2}{w^2}=\ln\frac{F_0}{F_{\rm th}} .$$

For $F_0>F_{\rm th}$ the right side is positive and there is one rim radius. The profile falls monotonically with $r$, so the ablated region is the full disc inside it, with area

$$A(F_0)=\pi r^2=\frac{\pi w^2}{2}\ln\frac{F_0}{F_{\rm th}} .$$

For $F_0\le F_{\rm th}$ no point exceeds the threshold and $A=0$.

**Effect of doubling the peak.** When both shots are above threshold,

$$A(2F_1)-A(F_1)=\frac{\pi w^2}{2}\left[\ln\frac{2F_1}{F_{\rm th}}-\ln\frac{F_1}{F_{\rm th}}\right]=\frac{\pi w^2}{2}\ln2 .$$

Doubling the peak thus adds a fixed area, which depends on the spot size but not on the threshold.

**The condition.** If $A(2F_1)=2A(F_1)$, the added area equals the first area:

$$\frac{\pi w^2}{2}\ln 2=\frac{\pi w^2}{2}\ln\frac{F_1}{F_{\rm th}} .$$

The logarithm is strictly increasing, so equal logarithms have equal arguments, $2=F_1/F_{\rm th}$, and

$$\boxed{F_{\rm th}=\frac{F_1}{2}}$$

This is the only solution with a visible first crater. If $F_1\le F_{\rm th}<2F_1$, the second shot leaves a crater and the first does not, so the ratio cannot be two. If $F_{\rm th}\ge 2F_1$, both areas are zero; the equation $0=2\times0$ is then satisfied but carries no information. The statement that the first crater exists is therefore a necessary part of the problem.

The result was also obtained without the logarithmic law. The rims were located numerically on the two fluence maps, and the threshold was varied until one area was twice the other. This root search gave $F_{\rm th}/F_1=0.500000$.

## Comparison of the two results

The parabola gives $2/3$ and the Gaussian gives $1/2$, so the estimate is too high by one third of the exact value. The reason can be read from the area added by doubling. In units of $\pi w^2/2$ the parabola adds

$$\left(1-\frac c2\right)-(1-c)=\frac c2 ,$$

which is less than $1/2$, whereas the Gaussian adds $\ln2\approx0.69$. A parabola reaches zero at a finite radius and has no skirt into which the crater can grow. At the true value $c=1/2$ its two areas are $1/2$ and $3/4$, a ratio of only 1.5. To reach a ratio of two, the threshold must be raised until the first crater is small enough.

The estimate becomes accurate in a different limit. Let the area double when the peak rises by a general factor $k>1$. The exact condition is

$$\ln k+\ln\frac{F_1}{F_{\rm th}}=2\ln\frac{F_1}{F_{\rm th}}\quad\Rightarrow\quad F_{\rm th}=\frac{F_1}{k},$$

while the parabola gives $1-c/k=2(1-c)$, or $c=k/(2k-1)$. For $k=1+\epsilon$ with small $\epsilon$,

$$\frac1k=1-\epsilon+\epsilon^2-\dots,\qquad \frac{k}{2k-1}=\frac{1+\epsilon}{1+2\epsilon}=1-\epsilon+2\epsilon^2-\dots$$

The two agree to first order. If a slight increase of fluence doubles the area, both craters are small and lie near the axis, where the parabola is a good description. A doubling of fluence is too large a step for it.

## Numbers for InP

The pulse energy is the integral of the fluence over the surface. With $u=2r^2/w^2$ one has $du=4r\,dr/w^2$, hence $2\pi r\,dr=(\pi w^2/2)\,du$, and

$$E=\int_0^\infty F_0e^{-2r^2/w^2}\,2\pi r\,dr=\frac{\pi w^2F_0}{2}\int_0^\infty e^{-u}\,du=\frac{\pi w^2F_0}{2}.$$

Thus $F_0=2E/(\pi w^2)$, and at fixed $w$ doubling the energy doubles the peak fluence. Since 1 µJ/µm² is 100 J/cm²,

$$F_1=\frac{2\times2.0}{\pi\times20^2}\times100=0.318\ \text{J/cm}^2 .$$

The threshold is half of this:

$$F_{\rm th}=0.159\ \text{J/cm}^2=159\ \text{mJ/cm}^2 .$$

The scaling estimate would have given 0.212 J/cm².

The model also predicts the size of the craters:

$$A(F_1)=\frac{\pi\times20^2}{2}\ln2=435.5\ \text{µm}^2,\qquad A(2F_1)=871.0\ \text{µm}^2 .$$

The diameters are 23.5 and 33.3 µm, in the ratio $\sqrt2$. As a test of the area law, the points above threshold were counted on a square grid of 2001 by 2001 points, 80 µm on a side. The count gave 435.6 and 871.1 µm², which agrees to within the pixels cut by the rim.

The absolute areas are a useful check on an experiment, because the ratio alone does not contain $w$. If the ratio is two but the first crater is not close to 436 µm², then the assumed spot radius or one of the other assumptions is wrong. One can also eliminate $w$. From $A(F_1)=(\pi w^2/2)\ln2$ it follows that $\pi w^2=2A(F_1)/\ln2$, and then

$$F_{\rm th}=\frac{F_1}{2}=\frac{E_1}{\pi w^2}=\frac{E_1\ln2}{2A(F_1)} ,$$

where $E_1$ is the lower pulse energy. Once the doubling is established, and provided the beam is Gaussian, one energy and one area give the threshold.

A third shot at $4F_1$ adds the same area again, so it should leave a crater of $3A(F_1)=1306.6$ µm². Each doubling of fluence adds an equal step; the area does not double each time.

## When the assumptions hold only approximately

**Area ratio not exactly two.** Let the measured ratio at doubled fluence be $R$. The area law gives

$$R=\frac{\ln2+\ln(F_1/F_{\rm th})}{\ln(F_1/F_{\rm th})}\quad\Rightarrow\quad \ln\frac{F_1}{F_{\rm th}}=\frac{\ln 2}{R-1}\quad\Rightarrow\quad F_{\rm th}=F_1\,2^{-1/(R-1)} .$$

As $R\to1$ the threshold tends to zero compared with $F_1$: both shots are far above threshold. As $R\to\infty$ it tends to $F_1$: the first crater is about to vanish. A ratio of 1.9 lowers the threshold by 7.4 % relative to $F_1/2$, and a ratio of 2.1 raises it by 6.5 %. With $F_1$ known, a five per cent error in the ratio therefore becomes a somewhat larger error in the threshold. If instead $w$ is taken from the craters, through $\pi w^2/2=(R-1)A(F_1)/\ln2$, then $F_{\rm th}=E_1\ln2\;2^{-1/(R-1)}/[(R-1)A(F_1)]$. Relative to $E_1\ln2/[2A(F_1)]$ this is $+2.9$ % for $R=1.9$ and $-3.2$ % for $R=2.1$, smaller and of opposite sign.

In the remaining cases the observed ratio is held at two and $F_1$ is taken as known. Each percentage is the change of the true threshold relative to $F_1/2$.

**Energy ratio.** From $F_{\rm th}=F_1/k$, an energy ratio of 2.02 instead of 2 changes the threshold by $-0.99$ %.

**Used site.** Earlier exposure can lower the threshold, an effect called incubation. Let the second shot meet the threshold $gF_{\rm th}$, with $g<1$. Then

$$\ln\frac{2F_1}{gF_{\rm th}}=2\ln\frac{F_1}{F_{\rm th}}\quad\Rightarrow\quad \frac{2F_1}{gF_{\rm th}}=\frac{F_1^2}{F_{\rm th}^2}\quad\Rightarrow\quad F_{\rm th}=\frac{gF_1}{2}.$$

The usual incubation law for $N$ equal pulses is $F_{\rm th}(N)=F_{\rm th}(1)N^{S-1}$. With a rough exponent $S=0.85$ and $N=2$, $g=2^{-0.15}$ and the change is $-9.9$ %. This figure applies when the earlier pulse on the site was as strong as the second shot. If the earlier pulse was the weaker shot $F_1$, the rim of the second crater saw only about $F_{\rm th}/2$ before, and the effect can be much smaller. One rule that reproduces the law for equal pulses is that material is removed where $\sum_iF_i^{\,p}\ge F_{\rm th}^{\,p}$ with $p=1/(1-S)$. For local fluences $F$ and $F/2$ it gives $g=(1+2^{-p})^{-1/p}$, a change of only $-0.15$ % for $S=0.85$.

**Beam shape.** Consider the profile $F_0\exp[-2(r/w)^n]$, which is flatter at the top for $n>2$. Write $L=\ln(F_1/F_{\rm th})$. The rim satisfies $2(r/w)^n=\ln(F_0/F_{\rm th})$, so the area is proportional to $[\ln(F_0/F_{\rm th})]^{2/n}$. Doubling requires

$$(L+\ln2)^{2/n}=2L^{2/n}\quad\Rightarrow\quad L+\ln2=2^{n/2}L\quad\Rightarrow\quad L=\frac{\ln2}{2^{n/2}-1}.$$

For $n=2$ this returns $L=\ln2$. For $n=2.1$ the threshold is 4.7 % higher, and for $n=4$ it is $0.794F_1$ instead of $0.5F_1$. These figures hold the peak $F_1$ fixed. If $F_1$ is computed from $E$ and $w$, as in the InP example, the energy integral changes too, $E=\pi w^2F_0\,2^{-2/n}\,\Gamma(1+2/n)$. The true peak is then 0.987 of the Gaussian value for $n=2.1$ and 0.798 for $n=4$, and the net changes of the threshold are $+3.3$ % and $+27$ %. The factor one half follows from the Gaussian profile and is not a general property of threshold ablation.

An elliptical Gaussian, by contrast, changes nothing. With radii $w_x$ and $w_y$ along the two axes, the scaled coordinates $x/w_x$ and $y/w_y$ make the rim a circle, and the area law keeps its form with $w^2$ replaced by $w_xw_y$. This factor cancels from the ratio.

**Rim reading.** Suppose both radii are read too large by $\delta$. Observed doubling then means $r_2+\delta=\sqrt2\,(r_1+\delta)$. With $r_1=w\sqrt{L/2}$ and $r_2=w\sqrt{(L+\ln2)/2}$,

$$\sqrt{\frac{L+\ln2}{2}}-\sqrt L=(\sqrt2-1)\frac{\delta}{w}.$$

Put $L=\ln2+\eta$ and expand to first order in $\eta$. The first root is $\sqrt{\ln2}+\eta/(4\sqrt{\ln2})$ and the second is $\sqrt{\ln2}+\eta/(2\sqrt{\ln2})$, so the left side is $-\eta/(4\sqrt{\ln2})$ and

$$\eta=-4\sqrt{\ln2}\,(\sqrt2-1)\frac{\delta}{w}.$$

Since $F_{\rm th}=F_1e^{-L}=(F_1/2)e^{-\eta}$, the true threshold is higher. For $\delta=0.2$ µm the change is $+1.4$ %.

**Focus.** If the first shot is at the focus of an ideal Gaussian beam and the second is 0.1 mm away from it, $w^2$ grows by the factor $1+(0.1/1.57)^2$, where 1.57 mm is the Rayleigh range $\pi w^2/\lambda$ for a wavelength $\lambda=800$ nm. The peak falls by the same factor. The net change of the threshold is $-0.16$ %.

**Lateral spreading.** Let the deposited energy be proportional to the fluence and diffuse sideways with constant diffusivity $D$ for a time $t$ before removal. Along each axis the Gaussian has variance $w^2/4$, and diffusion adds $2Dt$, so $w^2$ becomes $w^2+8Dt$. Energy is conserved, and the peak falls by the factor $1+8Dt/w^2$. The profile remains Gaussian, so the threshold is half of the lowered peak. For carriers in InP, with rough values $D=10$ cm²/s and $t=10$ ps, the change is $-0.02$ %. For lattice heat, with $D=0.4$ cm²/s and $t=1000$ ps, it is $-0.08$ %. The spot is wide enough for both to be negligible. Hot carriers can diffuse faster, but even $D=500$ cm²/s over 10 ps would give only $-1$ %.

**Nonlinear absorption.** Suppose the deposited energy is a nonlinear but increasing function of the local fluence. The rim, where it reaches its critical value, is still a contour of constant fluence, and the result stands. It can fail if the response at one point also depends on the fluence elsewhere.

## The model beside a real target

Single-shot thresholds of InP for femtosecond pulses near 800 nm are of the order of 0.1 J/cm², so the chosen energies and spot size are plausible. The doubling of the area was assumed, however, and the value of 0.159 J/cm² is a consequence of that assumption, not a measured constant of InP. Of the departures sized here, a strongly flattened beam with $n=4$ moves the threshold most, by 59 % at known peak fluence and by 27 % at known energy and radius. Among the smaller ones, a site already exposed to an equally strong pulse gives about ten per cent, followed by a five per cent error in the area ratio and by a slightly flattened beam with $n=2.1$. The peak fluence itself is rarely known exactly: since $F_{\rm th}=E_1/(\pi w^2)$, an error in the energy passes directly into the threshold, and a five per cent error in $w$ moves it by about ten per cent. Even when the beam is known to be close to Gaussian, errors of several per cent can thus remain. A threshold from two craters alone therefore deserves no more than two figures, about 0.16 J/cm². Fresh sites, a measured beam profile and further craters at other energies address these weaknesses. The numerical output lists most of the values used above.

## Table of computed values

```
SCALED TESTS (threshold / lower peak fluence)
round Gaussian, root search: 0.500000
elliptical Gaussian, axes 1 : 0.6: 0.500000
nonlinear local deposition: 0.500000
flat-topped profile, n = 4: 0.7937
EXAMPLE: InP, femtosecond pulses, vacuum
beam radius w: 20.0 um
wavelength: 800 nm
pulse energies: 2.0 and 4.0 uJ
lower peak fluence F1: 0.3183 J/cm^2
higher peak fluence 2 F1: 0.6366 J/cm^2
threshold Fth: 0.1592 J/cm^2 = 159.2 mJ/cm^2
crater area at F1: 435.5 um^2
crater area at 2 F1: 871.0 um^2
crater area at 4 F1: 1306.6 um^2
pixel-counted areas: 435.6, 871.1, 1306.5 um^2
crater diameter at F1: 23.55 um
crater diameter at 2 F1: 33.30 um
NEGLECTED EFFECTS (true threshold relative to F1/2)
area ratio 1.9 instead of 2: -7.4 %
area ratio 2.1 instead of 2: +6.5 %
rough incubation exponent S: 0.85
second shot on exposed site: -9.9 %
profile exponent n = 2.1: +4.7 %
rim read 0.2 um too far out: +1.38 %
Rayleigh range: 1.57 mm
second shot 0.1 mm out of focus: -0.16 %
energy ratio 2.02 instead of 2: -0.99 %
carriers, rough D = 10 cm^2/s, t = 10 ps: -0.020 %
lattice heat, rough D = 0.4 cm^2/s, t = 1000 ps: -0.080 %
```
